# A neutral interface supercell can contain a charged oxide defect

Take one electron and two places to put it: a defect level in the oxide at energy $D$, and an empty silicon level at energy zero. A small real amplitude $V$ couples them:

$$H=\begin{pmatrix}D&V\\V&0\end{pmatrix},\qquad E_-=\frac{D-\sqrt{D^2+4V^2}}{2}.$$

Here $E_-$ is the lower root of $E(E-D)=V^2$. The defect occupation $n_D$ is the derivative of $E_-$ with respect to $D$: the normalized ground state is stationary, so changing $D$ alters the energy, to first order, by $n_D\,dD$. Hence

$$n_D=\frac12\left(1-\frac{D}{\sqrt{D^2+4V^2}}\right).$$

For $V=0.01$ eV, a defect level 0.9 eV below silicon has $n_D=0.9999$. At resonance $n_D=0.5$. With the level 0.9 eV above silicon, $n_D=0.00012$. The total charge is the same in all three cases, but in the last the defect has lost its electron.

## The belief and its appeal

The belief is this: a supercell with one defect and zero total charge describes the neutral defect. In bulk oxide this is often sound. If the occupied level lies in the oxide gap, the electron has no lower empty level to enter, and the charge of the cell is that of the defect.

At an interface the cell also contains silicon, whose conduction edge lies far below that of the oxide. Let the defect be a donor, neutral with one electron in its level and positive without it. Write its charge as $qe$, with $q=1-n_D$. Neutrality requires

$$Q_{\rm defect}+Q_{\rm silicon}=qe-qe=0,$$

which holds for every $q$. The energy must decide $q$.

## More silicon levels

Let the donor level be $\varepsilon_D$ and the silicon levels $E_k$, with couplings $V_k$. The amplitudes obey

$$(E_0-\varepsilon_D)c_D=\sum_kV_kc_k,\qquad (E_0-E_k)c_k=V_kc_D.$$

The second equation gives $c_k=V_kc_D/(E_0-E_k)$. Inserting this in the first, and then in $c_D^2+\sum_kc_k^2=1$, gives

$$E_0=\varepsilon_D+\sum_k\frac{V_k^2}{E_0-E_k},\qquad
n_D=\left[1+\sum_k\frac{V_k^2}{(E_0-E_k)^2}\right]^{-1}.$$

Suppose $\varepsilon_D$ lies above the lowest silicon level $E_1$ and the couplings are weak. The ground state then lies just below $E_1$, with $E_0-E_1\simeq-V_1^2/(\varepsilon_D-E_1)$. The $k=1$ term dominates the sum, so

$$n_D\simeq\frac{V_1^2}{(\varepsilon_D-E_1)^2}.$$

Weak coupling through a thick oxide barrier therefore does not by itself protect the neutral state in a ground-state calculation: the weaker the coupling, the more complete the transfer. (A greater depth also raises the electrostatic cost, derived below.) In a real sample weak coupling makes the transfer slower, but energy minimization contains no waiting time. Strong coupling to higher silicon levels is a different regime, since level repulsion can then pull a state with large donor weight below $E_1$. In the slab model below it is strongly mixed: without feedback, $n_D=0.37$ at $v=0.2$ eV.

For a silicon slab of thickness $t$ with hard walls,

$$\psi_n=\sqrt{2/t}\,\sin(n\pi z/t),\qquad E_n=\frac{\hbar^2\pi^2n^2}{2mt^2}.$$

The slope at the wall is proportional to $n$, which motivates the model choice $V_n=nv$. Only the levels $n=1$ to 4 are kept: $V_n^2/E_n$ does not fall with $n$, so the level repulsion would grow without limit if this choice were continued to all $n$. Energies are measured from the bulk silicon conduction edge. With $t=2$ nm and $m=0.92\,m_e$, $E_1=0.102$ eV. The edge that matters is this lowest empty level of the slab.

## The charge acts back

Transfer creates a dipole, which could stop it. Consider a slab with vacuum outside and no external field. One donor per cell of area $A=L^2$ lies at depth $d$ in the oxide. The transferred electron has the density $\rho=|\psi_1|^2$, held fixed, and its interactions are treated in mean field.

First spread the donors into a uniform sheet. By Gauss's law the displacement is $qe/A$ in the oxide between donor and silicon, and $(qe/A)[1-F(z)]$ in silicon, where $F(z)=\int_0^z\rho\,dz'$. The electron's mean potential energy in silicon, relative to the donor plane, is

$$\frac{qe^2}{\epsilon_0A}\left[\frac d{k_{\rm ox}}+\frac1{k_{\rm Si}}\int_0^t\rho(z)\int_0^z(1-F)\,dz'\,dz\right].$$

Since $\rho\,dz=-d(1-F)$, integration by parts turns the double integral into $\int_0^t(1-F)^2dz$; the boundary terms vanish. With $u=z/t$, $1-F=1-u+\sin(2\pi u)/(2\pi)$. The two squares and the cross term give

$$\int_0^t(1-F)^2dz=t\left(\frac13+\frac1{8\pi^2}+\frac1{2\pi^2}\right)
=t\left(\frac13+\frac5{8\pi^2}\right).$$

The mean potential difference is thus $w_{\rm pl}q$, with

$$w_{\rm pl}=\frac{e^2}{\epsilon_0A}\left[\frac d{k_{\rm ox}}+\frac t{k_{\rm Si}}\left(\frac13+\frac5{8\pi^2}\right)\right].$$

The donors are points, however. Define the square-lattice sum

$$S(h)=\lim\left[\sum_{\mathbf R}\frac1{\sqrt{R^2+h^2}}-\frac1{L^2}\int\frac{d^2r}{\sqrt{r^2+h^2}}\right],$$

with sum and integral over the same growing square of whole cells. A prime omits $\mathbf R=0$. The potential of the other donors, less that of the sheet already counted, is proportional to $S'(0)=-3.900/L$. It is negative because the sheet puts positive charge close to the donor, where the lattice has none.

Silicon also responds to each donor. Treat it here as a half-space and set $r=(k_{\rm Si}-k_{\rm ox})/(k_{\rm Si}+k_{\rm ox})$. On the oxide side the potential is that of the donor plus an image of relative strength $-r$ at distance $2d$ from it. On the silicon side it is that of a charge at the donor's place, with $1/k_{\rm ox}$ replaced by $2/(k_{\rm ox}+k_{\rm Si})$. At the interface the potentials match because $(1-r)/k_{\rm ox}=2/(k_{\rm ox}+k_{\rm Si})$, and the normal displacements match because $1+r=2k_{\rm Si}/(k_{\rm ox}+k_{\rm Si})$. Therefore

$$w_{\rm lat}=\frac{e^2}{4\pi\epsilon_0k_{\rm ox}}\,[S'(0)-rS(2d)],\qquad w=w_{\rm pl}+w_{\rm lat}.$$

The slab electron is laterally uniform and adds nothing to this part. Charging gradually from 0 to $q$ costs $\int_0^qwq'\,dq'=wq^2/2$.

## Total energy and eigenvalue

Let $\varepsilon_D$ now be the donor's transition level: moving its electron to a distant level at energy $E$, with frozen atoms and no feedback, costs $E-\varepsilon_D$. An approximate density functional may add a spurious curvature in $q$. Model it by $K(q^2-q)/2$, which vanishes at the integer charges. Without hybridization,

$$E(q)-E(0)=-(\varepsilon_D-E_1)q+\frac w2q^2+\frac K2(q^2-q).$$

Full donation lowers the energy when

$$E(1)-E(0)=E_1-\varepsilon_D+\frac w2<0.$$

The level that a self-consistent calculation uses is the derivative of the energy with respect to $n_D=1-q$. The feedback and curvature terms contribute minus their $q$-derivatives, so

$$h_D=\varepsilon_D+\frac K2-(w+K)q.$$

For $w+K>0$, $h_D$ falls as $q$ grows. A lower level holds at least as much of the electron, so the donor charge computed from $h_D(q)$ does not increase with $q$. It meets the rising line $q$ once, and the solution is unique. At weak coupling it is the minimum of the parabola,

$$q=\frac{\varepsilon_D-E_1+K/2}{w+K},$$

replaced by 0 or 1 if it falls outside that interval. A fractional $q$ means $h_D\simeq E_1$: the donor level is pinned to the silicon edge.

## Two sizes of the same interface

Place a model donor 1 nm inside the oxide with $\varepsilon_D=1.0$ eV, so that $\varepsilon_D-E_1=0.898$ eV. Take $k_{\rm ox}=3.9$, $k_{\rm Si}=11.7$, $v=0.01$ eV and $K=0$. The surface cell changes; all else is fixed. This includes $v$, although a coupling to a normalized slab state would scale as $1/L$; halving $v$ in the larger cell only lowers its residual occupation about fourfold.

In the 8×8 cell, with $L=3.07$ nm, $w=0.622-0.473\simeq0.148$ eV, where the last digit reflects rounding. This is a near-cancellation: $w$ is negative from the 11×11 cell on ($-0.023$ eV), and in the 8×8 cell for a depth of 0.5 nm ($-0.14$ eV), where the uniqueness argument no longer applies at $K=0$. Full donation changes the energy by

$$-0.898+\frac{0.148}2=-0.824\ {\rm eV}.$$

The self-consistent donor charge is $0.9998\,e$. The cell is neutral, and its defect is positive. The emptied level still lies 0.75 eV above $E_1$, and $(0.01/0.75)^2\simeq1.8\times10^{-4}$ reproduces its remaining occupation.

In the 4×4 cell, $w=2.487-0.938=1.549$ eV. The parabola gives $q=0.898/1.549=0.58$, and the coupled calculation gives 0.575. The defect is neither neutral nor fully ionized. Its level stands 0.006 eV above $E_1$. About half of this offset compensates the repulsion from the higher slab levels, $\sum_{n=2}^{4}V_n^2/(E_n-E_1)\simeq0.003$ eV; the rest is the detuning that the two-level formula needs for $n_D=0.425$. These digits depend on the cutoff at $n=4$: with eight levels the charge is 0.573 and the offset 0.010 eV. They also depend on the fixed density: letting the electron's wave function relax in this strong field raises the weak-coupling charge from 0.58 to 0.61 and lowers the full-donation energy from $-0.123$ to $-0.161$ eV, while the 8×8 value moves by only 0.002 eV. The fraction belongs to a mean-field state repeated identically in every cell, and is not a charge that a single isolated donor would show.

The laterally averaged oxide field, $qe/(\epsilon_0k_{\rm ox}A)$, is 4.9 MV/cm in the larger cell and 11.3 MV/cm in the smaller. The latter exceeds a rough breakdown field of 10 MV/cm, a sign of the artificial donor density.

Two omitted effects oppose donation. With $k$-point sampling the electrons fill a band. Two spins and two valleys give one electron per cell when $4Ak_F^2/(4\pi)=1$, so $E_F=2\pi\hbar^2/(4m_\parallel A)$ with in-plane mass $m_\parallel=0.19\,m_e$. The density of states is constant, so the filling energy is $E_Fq^2/2$. The outer oxide surface, 1 nm beyond the donor, adds a repulsive image energy. For an isolated donor, neglecting the effect of the silicon on this image, it would be $0.055q^2$ eV. This is an upper estimate here: the laterally averaged charge leaves no field outside the slab, so in the periodic cell only the lateral variation of the donor charge contributes. That part is only 0.003 eV for 8×8 and 0.0001 eV for 4×4. For 8×8, $E_F=0.067$ eV, and the donation energy remains at $-0.79$ eV, or $-0.74$ eV with the isolated-donor image. For 4×4, $E_F=0.267$ eV, and band filling gives $-0.123+0.267/2\simeq+0.01$ eV ($+0.065$ eV with the isolated-donor image). Relaxing the wave function turns $+0.01$ into $-0.03$ eV, and exchange among the band electrons, also omitted, favours donation by roughly another 0.05 eV. The model therefore does not settle whether full donation beats neutrality in the small cell. Even with band filling and the isolated-donor image taken in full, the mean-field charge is still

$$q=\frac{0.898}{1.549+0.267+2(0.055)}=0.47,$$

because these quadratic costs leave the initial slope of $E(q)$ unchanged. With the periodic image energy it is 0.49.

## When the eigenvalue misleads

The converse inference, that an occupied eigenvalue above the silicon edge proves real donation, also fails. Put the transition level 0.2 eV *below* $E_1$ in the 8×8 cell and let $K=1$ eV. The neutral eigenvalue is then $-0.2+0.5=+0.3$ eV relative to $E_1$. The self-consistent calculation transfers $0.27\,e$, although full donation would cost $0.2+0.148/2=0.274$ eV. With $K=0$ the charge drops to $0.005\,e$, the small admixture due to hybridization. (With eight slab levels these charges are $0.26\,e$ and $0.006\,e$.) The partial donation comes from the functional's curvature.

So the charge label of the cell is insufficient evidence, and so is the eigenvalue. The defect occupation, the electrons in silicon conduction states and the oxide field show what the calculation contains. Total energies at integer defect charge, with the oxide and silicon levels aligned, test whether that state is physically preferred.

## Beside a real interface

The permittivities, masses and band offset of about 3.1 eV are rough typical values for Si(001)/SiO$_2$; the donor is not a named defect. Its density in the 8×8 cell, $1.1\times10^{13}$ cm$^{-2}$, is far above that of a good processed interface. In the dilute limit $w_{\rm pl}$ and $S'(0)$ vanish, and the donor's own silicon image remains, which favours donation. A wafer also lacks the slab's 0.10 eV confinement energy, which favours it by that amount.

The assumption that a device breaks most plainly is the closed cell. Real silicon is an electron reservoir with Fermi level $\mu$, and ionization costs $\mu-\varepsilon_D$ before image corrections. With $\mu$ near midgap, roughly 0.5 eV below the conduction edge, donation is favoured by about another half electronvolt. The donor would stay neutral if $\mu$ were above $\varepsilon_D$, but for this donor that means about 1 eV above the conduction edge, which doping does not reach. A gate field is another matter: positive bias lowers a level 1 nm deep by 0.1 eV per MV/cm, so this donor would need roughly 8 to 10 MV/cm, while a lower level or one farther from the interface can be refilled at smaller fields. 
The feedback uses the static oxide permittivity, which already includes the average response of the oxide ions. In a calculation with all atoms frozen, the electronic value, about 2.1, takes its place. Then $w$ is about 2.43 eV for 4×4 and 0.16 eV for 8×8. The larger cell still donates fully, but in the smaller one full donation costs about 0.32 eV and the parabola gives $q=0.37$.

Local relaxation around the defect is left out. Starting from the neutral geometry, it can lower the energy of the ionized state but not raise it, so it too favours donation. These are statements about equilibrium; how soon a real defect reaches it depends on tunnelling. The numerical output below lists the values used.

## Computed values

```
Inputs: relative permittivity SiO2 3.9, Si 11.7
Masses/m_e: Si long 0.92, Si trans 0.19, oxide 0.5
Si lattice constant 0.543 nm; slab thickness 2.0 nm
Donor depth 1.0 nm; oxide beyond donor 1.0 nm
Donor level 1.0 eV; coupling v 0.01 eV; band offset 3.1 eV
Slab levels E1..E4: [0.102 0.409 0.92  1.635] eV
Donor level above E1: 0.898 eV
Two-level: D=-0.9 eV, n_D=0.999877
Two-level: D=+0.0 eV, n_D=0.500000
Two-level: D=+0.9 eV, n_D=0.000123
No feedback: v=0.0400 eV, n_D=2.237e-03
No feedback: v=0.0100 eV, n_D=1.250e-04
No feedback: v=0.0025 eV, n_D=7.757e-06
Lattice sum S'(0), unit cell side: -3.9003
Image factor r: 0.500
4x4: side 1.536 nm, area 2.359 nm^2
4x4: donor density 4.24e+13 cm^-2
4x4: w_pl 2.487, w_lat -0.938, w 1.549 eV
4x4: donor charge 0.5753 e, occupation 4.25e-01
4x4: full-donation energy -0.123 eV
4x4: final donor level minus E1 0.0064 eV
4x4: oxide field 11.32 MV/cm
8x8: side 3.072 nm, area 9.435 nm^2
8x8: donor density 1.06e+13 cm^-2
8x8: w_pl 0.622, w_lat -0.473, w 0.148 eV
8x8: donor charge 0.9998 e, occupation 1.80e-04
8x8: full-donation energy -0.824 eV
8x8: final donor level minus E1 0.7495 eV
8x8: oxide field 4.92 MV/cm
Rough oxide breakdown field: 10 MV/cm
False case: eps_D-E1 -0.200 eV, K 1.0 eV
False case: neutral eigenvalue-E1 0.300 eV
False case: self-consistent charge 0.2676 e
False case: charge with K=0 5.31e-03 e
False case: full-donation energy 0.274 eV
Band-filling Fermi energy: 4x4 0.267, 8x8 0.067 eV
Outer-surface image energy: 0.055 eV
Donation energy with both: 4x4 0.065, 8x8 -0.736 eV
Charge with both: 4x4 0.466, 8x8 1.000 e
8x8 first folded lateral energy: 0.839 eV
8x8 charge including folded levels: 0.9998 e
Lowest level of other Si valleys: 0.495 eV
Tunnelling amplitude factor over donor depth: 5.25e-03
Thermal energy at 300 K: 0.0259 eV
```
